**Critical radius of an oxide precipitate under interstitial supersaturation**

The program examines $r_c=2\sigma\Omega_{\rm ox}/(D-\beta_0L+L^2/2A)$ for a spherical $\mathrm{SiO_2}$ precipitate in silicon. Here $D=2kT\ln S_O$ and $L=kT\ln S_I$ measure the oxygen and interstitial supersaturations, $\sigma$ is the interface energy, $\Omega_{\rm ox}$ the oxide volume per formula unit, $\beta_0$ the strain-free number of further lattice sites acquired per unit, and $A$ the strain stiffness. It asserts that the elastic energy agrees with a radial finite-element solution and that the critical nucleus agrees with numerical minimization over the number of acquired sites and maximization over radius. It also asserts the saddle character, the slopes of radius and barrier for two misfit laws, the stopping point, and the maximum in the strongly driven case. A direct minimization of the closed-system free energy confirms the link between oxide formed, interstitials and vacancies. For the model parameters at 1200 K and $S_O=10$, the output shows $r_c$ rising from 0.47 nm at $S_I=1$ to 1.13 nm at $S_I=10$. Nucleation stops near $S_I=68$, or near 61 with the cube-root misfit.

## Numerical check

```python
# Result under test: critical radius of a SiO2 precipitate in silicon,
#   r_c = 2*sigma*V_ox / (D - b0*L + L^2/(2A)),
# rises with interstitial supersaturation S_I while the precipitate emits.
# D = 2kT ln S_O (oxygen driving energy per SiO2), L = kT ln S_I,
# b = lattice sites released per SiO2 (interstitials out or vacancies in),
# b0 = strain-free b, A = stiffness of the strain energy A*(b0-b)^2/2,
# sigma = interface energy, V_ox and V_si = volumes per SiO2 and per Si.
# Internal units: eV and nm; defect concentrations in 1e12 cm^-3.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar, minimize, brentq

to_eV_nm = 1e-18 / const.e          # J/m^2 -> eV/nm^2, GPa -> eV/nm^3
temperature = 1200.0
kT = const.k * temperature / const.e
V_si, V_ox = 0.020, 0.045
mu_GPa, K_GPa = 65.0, 35.0
sigma_SI = 0.40
sigma = sigma_SI * to_eV_nm
S_O = 10.0
C_oxygen = 5e17 / 1e12
C_I_eq, C_V_eq = 1.0, 0.5

mu_eff_GPa = mu_GPa / (1 + 4 * mu_GPa / (3 * K_GPa))
mu_eff = mu_eff_GPa * to_eV_nm
b0 = V_ox / V_si - 1
A = 4 / 3 * mu_eff * V_si**2 / V_ox
D = 2 * kT * np.log(S_O)


def formula_state(L, drive=D):
    """Derived formulas: b, net driving energy, radius, units, barrier."""
    b = b0 - L / A
    g = drive - b0 * L + L**2 / (2 * A)
    r = 2 * sigma * V_ox / g
    return b, g, r, 4 * np.pi * r**3 / (3 * V_ox), 4 * np.pi * sigma * r**2 / 3


def strain_linear(b):
    misfit = (V_ox - (1 + b) * V_si) / (3 * V_ox)
    return 6 * mu_eff * V_ox * misfit**2


def strain_cube_root(b):
    misfit = (V_ox / ((1 + b) * V_si))**(1 / 3) - 1
    return 6 * mu_eff * V_ox * misfit**2


def relaxed_bulk(L, drive, strain):
    """Numerical minimum over b of the bulk energy per SiO2."""
    res = minimize_scalar(lambda b: b * L + strain(b), bounds=(-0.95, 3.0),
                          method="bounded", options={"xatol": 1e-10})
    return res.fun - drive, res.x


def numeric_nucleus(L, drive=D, strain=strain_linear):
    """Numerical maximum over r of the work of formation."""
    bulk, b = relaxed_bulk(L, drive, strain)

    def minus_work(r):
        return -(4 * np.pi * r**3 / (3 * V_ox) * bulk + 4 * np.pi * r**2 * sigma)
    res = minimize_scalar(minus_work, bounds=(0.05, 20.0), method="bounded",
                          options={"xatol": 1e-10})
    return b, res.x, -res.fun


# Elastic energy of a misfitting sphere by radial finite elements
def elastic_density(misfit, shear_in, lambda_out):
    nodes = np.concatenate([np.linspace(0, 1, 11), np.geomspace(1, 60, 401)[1:]])
    n = len(nodes)
    stiff, load, constant = np.zeros((n, n)), np.zeros(n), 0.0
    points, weights = np.polynomial.legendre.leggauss(3)
    for i in range(n - 1):
        left, right = nodes[i], nodes[i + 1]
        h = right - left
        inside = right <= 1 + 1e-12
        shear = shear_in if inside else mu_GPa
        lam = K_GPa - 2 * shear_in / 3 if inside else lambda_out
        C = np.array([[lam + 2 * shear, 2 * lam], [2 * lam, 4 * (lam + shear)]])
        free_strain = np.full(2, misfit if inside else 0.0)
        for x, w in zip(points, weights):
            r = left + h * (1 + x) / 2
            B = np.array([[-1 / h, 1 / h],
                          [(right - r) / (h * r), (r - left) / (h * r)]])
            volume = 4 * np.pi * r**2 * w * h / 2
            stiff[i:i + 2, i:i + 2] += volume * B.T @ C @ B
            load[i:i + 2] += volume * B.T @ C @ free_strain
            constant += volume * free_strain @ C @ free_strain / 2
    u = np.zeros(n)
    u[1:] = np.linalg.solve(stiff[1:, 1:], load[1:])
    return (constant - load @ u / 2) / (4 * np.pi / 3)


test_misfit = 0.03
elastic_formula = 6 * mu_eff_GPa * test_misfit**2
elastic_numeric = elastic_density(test_misfit, 30.0, 50.0)
for shear_in, lambda_out in [(30.0, 50.0), (15.0, 90.0)]:
    value = elastic_density(test_misfit, shear_in, lambda_out)
    assert abs(value / elastic_formula - 1) < 1e-3

# Critical nucleus from numerical extremization against the formulas
S_values = [1.0, 2.0, 5.0, 10.0]
for S in S_values:
    L = kT * np.log(S)
    b, g, r, units, barrier = formula_state(L)
    b_num, r_num, barrier_num = numeric_nucleus(L)
    assert abs(b_num - b) < 1e-5
    assert abs(r_num / r - 1) < 1e-5
    assert abs(barrier_num / barrier - 1) < 1e-8

# Saddle point in the independent variables: units m, released sites B
L5 = kT * np.log(5.0)
b5, g5, r5, m5, barrier5 = formula_state(L5)


def work(m, B):
    radius = (3 * m * V_ox / (4 * np.pi))**(1 / 3)
    return (-m * D + B * L5 + m * strain_linear(B / m)
            + 4 * np.pi * radius**2 * sigma)


B5, h = b5 * m5, 1e-3 * m5
grad = [(work(m5 + h, B5) - work(m5 - h, B5)) / (2 * h),
        (work(m5, B5 + h) - work(m5, B5 - h)) / (2 * h)]
assert max(abs(x) for x in grad) < 1e-5
W_mm = (work(m5 + h, B5) - 2 * work(m5, B5) + work(m5 - h, B5)) / h**2
W_BB = (work(m5, B5 + h) - 2 * work(m5, B5) + work(m5, B5 - h)) / h**2
W_mB = (work(m5 + h, B5 + h) - work(m5 + h, B5 - h)
        - work(m5 - h, B5 + h) + work(m5 - h, B5 - h)) / (4 * h**2)
assert W_BB > 0 and W_mm * W_BB - W_mB**2 < 0

# Slopes with respect to L, for both strain laws
step = 1e-3
slopes = {}
for name, strain in [("linear", strain_linear), ("cube", strain_cube_root)]:
    b, r, barrier = numeric_nucleus(L5, strain=strain)
    plus = numeric_nucleus(L5 + step, strain=strain)
    minus = numeric_nucleus(L5 - step, strain=strain)
    slope_r = (plus[1] - minus[1]) / (2 * step)
    slope_barrier = (plus[2] - minus[2]) / (2 * step)
    released = b * 4 * np.pi * r**3 / (3 * V_ox)
    assert abs(slope_r / (b * r**2 / (2 * sigma * V_ox)) - 1) < 2e-3
    assert abs(slope_barrier / released - 1) < 1e-3
    slopes[name] = (slope_r, slope_barrier)

# Finite supersaturation at which the driving energy vanishes
strain_no_emission = A * b0**2 / 2
assert D < strain_no_emission
L_stop = A * b0 * (1 - np.sqrt(1 - 2 * D / (A * b0**2)))
L_stop_num = brentq(lambda L: relaxed_bulk(L, D, strain_linear)[0], 0.01, 0.9)
assert abs(L_stop_num / L_stop - 1) < 1e-6
L_stop_cube = brentq(lambda L: relaxed_bulk(L, D, strain_cube_root)[0], 0.01, 0.9)

# Strong driving: barrier has a maximum where net emission ends
D_strong = 1.2 * strain_no_emission
top = minimize_scalar(lambda L: -numeric_nucleus(L, D_strong)[2],
                      bounds=(0.5 * A * b0, 1.5 * A * b0), method="bounded",
                      options={"xatol": 1e-8})
assert abs(top.x / (A * b0) - 1) < 1e-3
r_before, r_top, r_after = [numeric_nucleus(f * A * b0, D_strong)[1]
                            for f in (0.8, 1.0, 1.2)]
assert r_before < r_top and r_after < r_top


# Closed system: minimize defect plus strain free energy at fixed oxide amount
def oxide_amount(S):
    return (C_I_eq * (S - 1) + C_V_eq * (1 - 1 / S)) / (b0 - kT * np.log(S) / A)


def closed_system(p):
    def energy(z):
        C_I, C_V = C_I_eq * np.exp(z[0]), C_V_eq * np.exp(z[1])
        b = ((C_I - C_I_eq) - (C_V - C_V_eq)) / p
        return C_I * (z[0] - 1) + C_V * (z[1] - 1) + p * strain_linear(b) / kT
    res = minimize(energy, [0.5, -0.5], method="Nelder-Mead",
                   options={"xatol": 1e-9, "fatol": 1e-13, "maxiter": 4000,
                            "maxfev": 8000})
    return res.x


radii = [numeric_nucleus(0.0)[1]]
for S in S_values[1:]:
    log_I, log_V = closed_system(oxide_amount(S))
    assert abs(log_I - np.log(S)) < 1e-4
    assert abs(log_I + log_V) < 1e-4
    radii.append(numeric_nucleus(kT * log_I)[1])
assert all(np.diff(radii) > 0)

# Oxygen depletion alone, for the oxide amount that gives S_I = 5
p5 = oxide_amount(5.0)
D_depleted = 2 * kT * np.log(S_O * (1 - 2 * p5 / C_oxygen))
r_start = formula_state(0.0)[2]
depletion_rise = formula_state(0.0, D_depleted)[2] / r_start - 1
interstitial_rise = r5 / r_start - 1
assert 0 < depletion_rise < 1e-3 * interstitial_rise

print(f"Temperature: {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"Volume per Si: {V_si:.3f} nm^3; per SiO2: {V_ox:.3f} nm^3")
print(f"Matrix shear modulus: {mu_GPa:.0f} GPa")
print(f"Oxide bulk modulus: {K_GPa:.0f} GPa")
print(f"Effective modulus: {mu_eff_GPa:.3f} GPa")
print(f"Interface energy: {sigma_SI:.2f} J/m^2 = {sigma:.4f} eV/nm^2")
print(f"Oxygen supersaturation S_O: {S_O:.0f}")
print(f"Oxygen concentration: {C_oxygen * 1e12:.1e} cm^-3")
print(f"Equilibrium interstitials: {C_I_eq * 1e12:.1e} cm^-3")
print(f"Equilibrium vacancies: {C_V_eq * 1e12:.1e} cm^-3")
print(f"Strain-free release b0: {b0:.3f} sites per SiO2")
print(f"Strain stiffness A: {A:.4f} eV")
print(f"Oxygen driving energy D: {D:.4f} eV per SiO2")
print(f"Strain energy without release: {strain_no_emission:.4f} eV per SiO2")
print(f"Elastic test, misfit {test_misfit:.2f}: formula {elastic_formula:.5f} GPa")
print(f"Elastic test, finite elements: {elastic_numeric:.5f} GPa")
for S in S_values:
    L = kT * np.log(S)
    b, g, r, units, barrier = formula_state(L)
    misfit = V_si * (b0 - b) / (3 * V_ox)
    print(f"S_I = {S:.0f}: L = {L:.4f} eV, b = {b:.4f}, misfit = {misfit:.4f}")
    print(f"  strain {L**2 / (2 * A):.4f} eV, net drive {g:.4f} eV per SiO2")
    print(f"  critical radius {r:.4f} nm, {units:.1f} SiO2 units")
    print(f"  barrier {barrier:.3f} eV = {barrier / kT:.1f} kT")
    print(f"  sites released by nucleus: {b * units:.1f}")
    if S > 1:
        p = oxide_amount(S)
        print(f"  oxide formed, no sinks: {p * 1e12:.3e} SiO2 per cm^3")
        print(f"  fraction of oxygen used: {2 * p / C_oxygen:.3e}")
print(f"Radius slope at S_I = 5 (numerical): {slopes['linear'][0]:.3f} nm/eV")
print(f"Barrier slope at S_I = 5 (numerical): {slopes['linear'][1]:.2f}")
print(f"Nucleation stops at L = {L_stop:.4f} eV, S_I = {np.exp(L_stop / kT):.1f}")
print(f"Stop with cube-root misfit: S_I = {np.exp(L_stop_cube / kT):.1f}")
r_cube = numeric_nucleus(kT * np.log(10.0), strain=strain_cube_root)[1]
print(f"Radius at S_I = 10, cube-root misfit: {r_cube:.4f} nm")
print(f"Radius rise to S_I = 5, interstitials: {100 * interstitial_rise:.1f} %")
print(f"Radius rise, oxygen depletion alone: {100 * depletion_rise:.2e} %")
print(f"Net emission ends at L = {A * b0:.4f} eV")
print("OK")
```

It prints:

```
Temperature: 1200 K; kT = 0.10341 eV
Volume per Si: 0.020 nm^3; per SiO2: 0.045 nm^3
Matrix shear modulus: 65 GPa
Oxide bulk modulus: 35 GPa
Effective modulus: 18.699 GPa
Interface energy: 0.40 J/m^2 = 2.4966 eV/nm^2
Oxygen supersaturation S_O: 10
Oxygen concentration: 5.0e+17 cm^-3
Equilibrium interstitials: 1.0e+12 cm^-3
Equilibrium vacancies: 5.0e+11 cm^-3
Strain-free release b0: 1.250 sites per SiO2
Strain stiffness A: 1.3832 eV
Oxygen driving energy D: 0.4762 eV per SiO2
Strain energy without release: 1.0806 eV per SiO2
Elastic test, misfit 0.03: formula 0.10097 GPa
Elastic test, finite elements: 0.10097 GPa
S_I = 1: L = 0.0000 eV, b = 1.2500, misfit = 0.0000
  strain 0.0000 eV, net drive 0.4762 eV per SiO2
  critical radius 0.4718 nm, 9.8 SiO2 units
  barrier 2.328 eV = 22.5 kT
  sites released by nucleus: 12.2
S_I = 2: L = 0.0717 eV, b = 1.1982, misfit = 0.0077
  strain 0.0019 eV, net drive 0.3885 eV per SiO2
  critical radius 0.5784 nm, 18.0 SiO2 units
  barrier 3.499 eV = 33.8 kT
  sites released by nucleus: 21.6
  oxide formed, no sinks: 1.043e+12 SiO2 per cm^3
  fraction of oxygen used: 4.173e-06
S_I = 5: L = 0.1664 eV, b = 1.1297, misfit = 0.0178
  strain 0.0100 eV, net drive 0.2782 eV per SiO2
  critical radius 0.8077 nm, 49.0 SiO2 units
  barrier 6.823 eV = 66.0 kT
  sites released by nucleus: 55.4
  oxide formed, no sinks: 3.895e+12 SiO2 per cm^3
  fraction of oxygen used: 1.558e-05
S_I = 10: L = 0.2381 eV, b = 1.0779, misfit = 0.0255
  strain 0.0205 eV, net drive 0.1991 eV per SiO2
  critical radius 1.1287 nm, 133.8 SiO2 units
  barrier 13.323 eV = 128.8 kT
  sites released by nucleus: 144.3
  oxide formed, no sinks: 8.767e+12 SiO2 per cm^3
  fraction of oxygen used: 3.507e-05
Radius slope at S_I = 5 (numerical): 3.280 nm/eV
Barrier slope at S_I = 5 (numerical): 55.41
Nucleation stops at L = 0.4359 eV, S_I = 67.7
Stop with cube-root misfit: S_I = 61.4
Radius at S_I = 10, cube-root misfit: 1.1392 nm
Radius rise to S_I = 5, interstitials: 71.2 %
Radius rise, oxygen depletion alone: 6.77e-04 %
Net emission ends at L = 1.7290 eV
OK
```
